# Valence offset of HfO2 on silicon from core-level photoemission: verification in Python

```python
"""
Result under test: the valence offset of HfO2 on Si from core-level data,
    offset = (sep_Si - sep_Hf) - (core_Si - core_Hf).
sep_*  : bulk core-to-valence separations (eV)
core_* : core binding energies at the interface, from the Fermi level (eV)
A positive offset puts the HfO2 valence edge below the Si valence edge.
The program also sizes errors from band bending, oxide fields, fixed charge,
reading uncertainty and core-hole screening.
Internal units: eV, V, nm; charge is counted in elementary charges.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.optimize import brentq


def core_level_offset(sep_a, sep_b, core_a, core_b):
    return (sep_a - sep_b) - (core_a - core_b)


sep_si, sep_hf, core_si, core_hf = 98.7, 14.1, 99.3, 17.7
offset = core_level_offset(sep_si, sep_hf, core_si, core_hf)
edge_si = core_si - sep_si
edge_hf = core_hf - sep_hf
assert abs(offset - 3.0) < 1e-9

# ---- Microscopic test: diagonalize a junction of two model crystals ----
# Each site has a core and a valence orbital; neighbouring sites are coupled.
# Tuple: core energy, valence energy, valence hopping, core-valence coupling.
crystal_a = (-99.0, -1.5, 0.5, 0.3)
crystal_b = (-16.0, -3.0, 0.4, 0.3)


def bulk_separation(crystal):
    core, valence, hop, mix = crystal
    weighted_energy, weight_sum, top = 0.0, 0.0, -np.inf
    for k in 2 * np.pi * np.arange(400) / 400:
        coupling = 2 * mix * np.cos(k)
        matrix = np.array([[core, coupling],
                           [coupling, valence + 2 * hop * np.cos(k)]])
        energy, vector = np.linalg.eigh(matrix)
        weight = vector[0, 0] ** 2
        weighted_energy += weight * energy[0]
        weight_sum += weight
        top = max(top, energy[1])
    return top - weighted_energy / weight_sum


def junction_levels(dipole, sites=80):
    total = 2 * sites
    matrix = np.zeros((2 * total, 2 * total))
    for i in range(total):
        core, valence, hop, mix = crystal_a if i < sites else crystal_b
        shift = 0.0 if i < sites else dipole
        matrix[2 * i, 2 * i] = core + shift
        matrix[2 * i + 1, 2 * i + 1] = valence + shift
        if i + 1 < total:
            if i == sites - 1:
                hop = 0.4
            for p, q, value in ((1, 1, hop), (0, 1, mix), (1, 0, mix)):
                matrix[2 * i + p, 2 * (i + 1) + q] = value
                matrix[2 * (i + 1) + q, 2 * i + p] = value
    energy, vector = np.linalg.eigh(matrix)
    weight_a = np.sum(vector[:2 * sites] ** 2, axis=0)
    top_a = energy[weight_a > 0.5].max()
    top_b = energy[weight_a < 0.5].max()

    def local_core(site, low, high):
        chosen = (energy > low) & (energy < high)
        weight = vector[2 * site, chosen] ** 2
        return np.sum(weight * energy[chosen]) / np.sum(weight)

    core_a = local_core(sites // 2, -150, -60)
    core_b = local_core(sites + sites // 2, -60, -8)
    return top_a - top_b, -core_a, -core_b


model_sep_a = bulk_separation(crystal_a)
model_sep_b = bulk_separation(crystal_b)
junction_results = []
for dipole in (-0.6, -1.0, -1.4):
    direct, binding_a, binding_b = junction_levels(dipole)
    from_cores = core_level_offset(model_sep_a, model_sep_b,
                                   binding_a, binding_b)
    # The finite chains shift band edges by about one meV.
    assert abs(direct - from_cores) < 0.003
    junction_results.append((dipole, direct, from_cores))

# ---- Reading uncertainty and a common charging shift ----
reading_u = 0.05
combined_u = np.sqrt(4) * reading_u
rng = np.random.default_rng(12)
noise = rng.normal(0, reading_u, (4, 200000))
common_shift = rng.normal(0, 0.5, 200000)
samples = core_level_offset(sep_si + noise[0], sep_hf + noise[1],
                            core_si + noise[2] + common_shift,
                            core_hf + noise[3] + common_shift)
monte_carlo_u = samples.std()
assert abs(monte_carlo_u - combined_u) < 0.001
assert abs(samples.mean() - offset) < 0.002
corners = [core_level_offset(sep_si + a, sep_hf + b, core_si + c, core_hf + d)
           for a, b, c, d in product((-0.05, 0.05), repeat=4)]
rounding_limit = max(abs(value - offset) for value in corners)

# ---- Rough parameters of a real type of gate stack ----
temperature = 300.0
thermal = const.k * temperature / const.e
vacuum_eps = const.epsilon_0 / const.e * 1e-9
eps_si, eps_sio2, eps_hfo2 = 11.7, 3.9, 20.0
thick_sio2, thick_hfo2 = 0.5, 2.0
escape_si, escape_hfo2 = 3.0, 2.0
gap_si, gap_hfo2 = 1.12, 5.7
valence_states = 3e19
conduction_offset = gap_hfo2 - gap_si - offset
mean_distance = (thick_hfo2 - escape_hfo2
                 + thick_hfo2 / np.expm1(thick_hfo2 / escape_hfo2))


def emission_weight(y):
    return np.exp(-(thick_hfo2 - y) / escape_hfo2)


distance_quad = (quad(lambda y: y * emission_weight(y), 0, thick_hfo2)[0]
                 / quad(emission_weight, 0, thick_hfo2)[0])
assert abs(distance_quad - mean_distance) < 1e-9


def depletion_width(bending, density):
    return np.sqrt(2 * eps_si * vacuum_eps * bending / density)


def mean_bending(bending, density):
    ratio = escape_si / depletion_width(bending, density)
    return bending * (1 - 2 * ratio + 2 * ratio**2 * (1 - np.exp(-1 / ratio)))


def stack_errors(doping_cm3):
    density = doping_cm3 * 1e-21
    bulk_edge = thermal * np.log(valence_states / doping_cm3)
    target = edge_si - bulk_edge
    bending = brentq(lambda v: mean_bending(v, density) - target,
                     target, target + 1.0)
    width = depletion_width(bending, density)
    displacement = density * width
    field_si = displacement / (eps_si * vacuum_eps)
    field_sio2 = displacement / (eps_sio2 * vacuum_eps)
    field_hfo2 = displacement / (eps_hfo2 * vacuum_eps)
    parts = (bending - target, field_sio2 * thick_sio2,
             field_hfo2 * mean_distance)
    # Electrons at the Si surface must stay negligible.
    assert gap_si - bulk_edge - bending > 10 * thermal
    return dict(density=density, bulk_edge=bulk_edge, bending=bending,
                width=width, fields=(field_si, field_sio2, field_hfo2),
                parts=parts, total=sum(parts))


def simulate_cores(case, flat_offset, fixed_charge=0.0):
    """Core centroids from a numerical potential; fixed charge in nm^-2."""
    density, bending, width = case["density"], case["bending"], case["width"]
    permittivity = eps_si * vacuum_eps
    debye = np.sqrt(permittivity * thermal / density)
    length = width + 10 * debye

    def equations(x, y):
        # The clip only protects early iterations from overflow.
        holes = np.exp(np.clip(-y[0] / thermal, -100, 50))
        return np.vstack((y[1], density * (1 - holes) / permittivity))

    grid = np.linspace(0, length, 400)
    inside = np.clip(1 - grid / width, 0, None)
    guess = np.vstack((bending * inside**2, -2 * bending / width * inside))
    solution = solve_bvp(equations,
                         lambda a, b: np.array([a[0] - bending, b[0]]),
                         grid, guess, tol=1e-5, max_nodes=20000)
    assert solution.success
    depth = np.linspace(0, min(length, 15 * escape_si), 6000)
    weight = np.exp(-depth / escape_si)
    potential = solution.sol(depth)[0]
    mean_si = trapezoid(weight * potential, depth) / trapezoid(weight, depth)
    displacement = -permittivity * solution.sol(0.0)[1] - fixed_charge
    step = 0.001
    cells = int(round((thick_sio2 + thick_hfo2) / step))
    height = (np.arange(cells) + 0.5) * step
    local_eps = np.where(height < thick_sio2, eps_sio2, eps_hfo2) * vacuum_eps
    rise = displacement / local_eps * step
    oxide_potential = bending + np.cumsum(rise) - rise / 2
    in_hfo2 = height > thick_sio2
    weight = emission_weight(height[in_hfo2] - thick_sio2)
    mean_hf = np.average(oxide_potential[in_hfo2], weights=weight)
    return (sep_si + case["bulk_edge"] + mean_si,
            sep_hf + case["bulk_edge"] + flat_offset + mean_hf)


charge_cm2 = 1e12
charge_nm2 = charge_cm2 * 1e-14
charge_shift = charge_nm2 / vacuum_eps * (thick_sio2 / eps_sio2
                                        + mean_distance / eps_hfo2)
cases = {}
for doping in (1e15, 1e18):
    case = stack_errors(doping)
    case["corrected"] = offset - case["total"]
    simulated = simulate_cores(case, case["corrected"])
    recovered = core_level_offset(sep_si, sep_hf, *simulated)
    # The closed form neglects the thermal tail of the depletion edge.
    assert abs(recovered - offset) < 0.01
    assert abs(simulated[0] - core_si) < 0.01
    assert abs(simulated[1] - core_hf) < 0.015
    charged = simulate_cores(case, case["corrected"], charge_nm2)
    change = core_level_offset(sep_si, sep_hf, *charged) - recovered
    assert abs(change + charge_shift) < 1e-4
    case["simulated"] = simulated
    case["recovered"] = recovered
    cases[doping] = case
assert cases[1e18]["total"] > 10 * cases[1e15]["total"]

# ---- Hole degeneracy at the higher doping ----


def fermi_half(eta):
    # Substitution x = u*u removes the square-root endpoint.
    return 4 / np.sqrt(np.pi) * quad(
        lambda u: u * u / (1 + np.exp(u * u - eta)), 0, 8)[0]


eta = brentq(lambda v: fermi_half(v) - 1e18 / valence_states, -10, 2)
degeneracy_shift = abs(-eta * thermal - cases[1e18]["bulk_edge"])

# ---- Image estimate of core-hole screening by the Si substrate ----
optical_oxide = 4.0
hole_distance = thick_sio2 + mean_distance
coulomb = 1 / (4 * np.pi * vacuum_eps)
screening = (coulomb / (4 * optical_oxide * hole_distance)
             * (eps_si - optical_oxide) / (eps_si + optical_oxide))


def reflected_wave(k):
    source = np.exp(-k * hole_distance)
    matrix = np.array([[1.0, -1.0], [-optical_oxide, -eps_si]])
    right = np.array([-source, -optical_oxide * source])
    return np.linalg.solve(matrix, right)[0] * source


image_integral = quad(reflected_wave, 0, 30 / hole_distance)[0]
screening_numeric = -0.5 * coulomb / optical_oxide * image_integral
assert abs(screening_numeric - screening) < 1e-6

# ---- Printed results ----
print(f"Bulk separations Si, HfO2: {sep_si:.1f}, {sep_hf:.1f} eV")
print(f"Interface core energies Si, Hf: {core_si:.1f}, {core_hf:.1f} eV")
print(f"Difference of bulk separations: {sep_si - sep_hf:.1f} eV")
print(f"Difference of interface cores: {core_si - core_hf:.1f} eV")
print(f"Valence edges below Fermi level: {edge_si:.1f}, {edge_hf:.1f} eV")
print(f"Valence offset: {offset:.1f} eV")
print(f"Rough gaps Si, HfO2: {gap_si:.2f}, {gap_hfo2:.1f} eV")
print(f"Conduction offset: {conduction_offset:.2f} eV")
for dipole, direct, from_cores in junction_results:
    print(f"Model junction, dipole {dipole:.1f} eV: direct {direct:.4f}, "
          f"from cores {from_cores:.4f} eV")
print(f"Uncertainty of each input: {reading_u:.2f} eV")
print(f"Combined uncertainty: {combined_u:.2f} eV")
print(f"Monte Carlo uncertainty: {monte_carlo_u:.3f} eV")
print(f"Worst rounding error, inputs to 0.1 eV: {rounding_limit:.2f} eV")
print(f"Temperature: {temperature:.0f} K; kT: {thermal:.4f} eV")
print(f"Thickness SiO2, HfO2: {thick_sio2:.1f}, {thick_hfo2:.1f} nm")
print(f"Attenuation length Si, HfO2: {escape_si:.1f}, {escape_hfo2:.1f} nm")
print(f"Relative permittivity Si, SiO2, HfO2: {eps_si}, {eps_sio2}, {eps_hfo2}")
print(f"Valence density of states: {valence_states:.1e} cm^-3")
print(f"Mean Hf emission distance in HfO2: {mean_distance:.3f} nm")
for doping, case in cases.items():
    fields = [10 * value for value in case["fields"]]
    parts = case["parts"]
    print(f"Acceptor doping: {doping:.0e} cm^-3")
    print(f"  Bulk Fermi-to-valence separation: {case['bulk_edge']:.3f} eV")
    print(f"  Surface bending: {case['bending']:.3f} eV")
    print(f"  Depletion width: {case['width']:.1f} nm")
    print(f"  Fields Si, SiO2, HfO2: {fields[0]:.4f}, {fields[1]:.4f}, "
          f"{fields[2]:.4f} MV/cm")
    print(f"  Errors Si, SiO2, HfO2: {parts[0]:.4f}, {parts[1]:.4f}, "
          f"{parts[2]:.4f} eV")
    print(f"  Total error: {case['total']:.3f} eV")
    print(f"  Flat-band offset: {case['corrected']:.3f} eV")
    print(f"  Simulated cores Si, Hf: {case['simulated'][0]:.3f}, "
          f"{case['simulated'][1]:.3f} eV")
    print(f"  Offset from simulated cores: {case['recovered']:.3f} eV")
print(f"Fixed positive charge considered: {charge_cm2:.0e} cm^-2")
print(f"Fixed-charge change of apparent offset: {-charge_shift:.3f} eV")
print(f"Degeneracy shift at 1e18 cm^-3: {1000 * degeneracy_shift:.2f} meV")
print(f"Optical permittivity of oxide: {optical_oxide:.1f}")
print(f"Core-hole distance from Si: {hole_distance:.2f} nm")
print(f"Core-hole screening estimate: {screening:.3f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Bulk separations Si, HfO2: 98.7, 14.1 eV
Interface core energies Si, Hf: 99.3, 17.7 eV
Difference of bulk separations: 84.6 eV
Difference of interface cores: 81.6 eV
Valence edges below Fermi level: 0.6, 3.6 eV
Valence offset: 3.0 eV
Rough gaps Si, HfO2: 1.12, 5.7 eV
Conduction offset: 1.58 eV
Model junction, dipole -0.6 eV: direct 2.2775, from cores 2.2776 eV
Model junction, dipole -1.0 eV: direct 2.6775, from cores 2.6776 eV
Model junction, dipole -1.4 eV: direct 3.0775, from cores 3.0776 eV
Uncertainty of each input: 0.05 eV
Combined uncertainty: 0.10 eV
Monte Carlo uncertainty: 0.100 eV
Worst rounding error, inputs to 0.1 eV: 0.20 eV
Temperature: 300 K; kT: 0.0259 eV
Thickness SiO2, HfO2: 0.5, 2.0 nm
Attenuation length Si, HfO2: 3.0, 2.0 nm
Relative permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
Valence density of states: 3.0e+19 cm^-3
Mean Hf emission distance in HfO2: 1.164 nm
Acceptor doping: 1e+15 cm^-3
  Bulk Fermi-to-valence separation: 0.267 eV
  Surface bending: 0.337 eV
  Depletion width: 659.7 nm
  Fields Si, SiO2, HfO2: 0.0102, 0.0306, 0.0060 MV/cm
  Errors Si, SiO2, HfO2: 0.0030, 0.0015, 0.0007 eV
  Total error: 0.005 eV
  Flat-band offset: 2.995 eV
  Simulated cores Si, Hf: 99.300, 17.700 eV
  Offset from simulated cores: 3.000 eV
Acceptor doping: 1e+18 cm^-3
  Bulk Fermi-to-valence separation: 0.088 eV
  Surface bending: 0.631 eV
  Depletion width: 28.6 nm
  Fields Si, SiO2, HfO2: 0.4417, 1.3250, 0.2584 MV/cm
  Errors Si, SiO2, HfO2: 0.1186, 0.0663, 0.0301 eV
  Total error: 0.215 eV
  Flat-band offset: 2.785 eV
  Simulated cores Si, Hf: 99.303, 17.698 eV
  Offset from simulated cores: 2.995 eV
Fixed positive charge considered: 1e+12 cm^-2
Fixed-charge change of apparent offset: -0.034 eV
Degeneracy shift at 1e18 cm^-3: 0.30 meV
Optical permittivity of oxide: 4.0
Core-hole distance from Si: 1.66 nm
Core-hole screening estimate: 0.027 eV
ALL CHECKS PASSED
```
